# Peak position and linewidth of a bulk direct-gap LED spectrum: a numerical check

```python
# Result under test: the spectrum I(E) = C sqrt(E-Eg) exp(-E/kT) peaks at
# Eg + kT/2 and has full width at half maximum (FWHM) of about 1.795 kT.
# E: photon energy, Eg: gap, kT: thermal energy, x = (E-Eg)/kT.
# The program also sizes effects left out of this model for a GaAs-like LED.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw, gammainc, expit

q, hbar, m0 = const.e, const.hbar, const.m_e
kB_eV = const.k / q
hc = const.h * const.c / q * 1e9          # eV nm

# Rough typical inputs
T, Eg = 300.0, 1.42                       # K, eV
me, mh, eps_r = 0.067, 0.5, 12.9          # masses in units of m0
density = 2e17                            # electrons and holes, cm^-3
gap_spread = 0.005                        # standard deviation, eV
alpha_kT, path = 1e4, 1e-4                # cm^-1 at Eg+kT, path in cm
T_hot, gap_slope = 350.0, -0.45e-3        # K, eV/K
kT = kB_eV * T
mu = me * mh / (me + mh)


def measure(x, y):
    """Peak position and the two half-maximum positions of a sampled line."""
    i = int(np.argmax(y))
    half = y[i] / 2
    low = np.interp(half, y[:i + 1], x[:i + 1])
    high = np.interp(half, y[i:][::-1], x[i:][::-1])
    return x[i], low, high


# Closed form for the half-maximum points
arg = -1 / (4 * np.e)
x_low = -lambertw(arg, 0).real / 2
x_high = -lambertw(arg, -1).real / 2
width = x_high - x_low

# Test the closed form against spectra sampled in eV at several temperatures
for temp in (200.0, 300.0, 400.0):
    t = kB_eV * temp
    E = np.linspace(Eg, Eg + 12 * t, 120001)
    p, a, b = measure(E, np.sqrt(E - Eg) * np.exp(-E / t))
    assert abs(p - Eg - t / 2) < 3e-4 * t
    assert abs(a - Eg - x_low * t) < 1e-4 * t
    assert abs(b - Eg - x_high * t) < 1e-4 * t
assert abs(width - 1.8) < 0.01

# Hand iterations must reach roots found directly from the line shape
def excess(x):
    return np.sqrt(x) * np.exp(-x) - 0.5 * np.sqrt(0.5) * np.exp(-0.5)

low_steps, high_steps = [0.0], [2.0]
for _ in range(12):
    low_steps.append(np.exp(2 * low_steps[-1] - 1) / 8)
    high_steps.append((1 + np.log(8 * high_steps[-1])) / 2)
assert abs(low_steps[-1] - brentq(excess, 1e-9, 0.5)) < 1e-6
assert abs(high_steps[-1] - brentq(excess, 0.5, 10)) < 1e-6

# Origin of the spectrum: sum over k points with separate Boltzmann factors.
# k is scaled so that its square is the pair kinetic energy over kT.
n_side, k_max = 160, 2.5
k1 = (np.arange(n_side) + 0.5) * k_max / n_side
k2 = (k1[:, None, None]**2 + k1[None, :, None]**2
      + k1[None, None, :]**2).ravel()
occupation = np.exp(-k2 * mu / me) * np.exp(-k2 * mu / mh)
edges = np.linspace(0, 6, 25)
counted = np.histogram(k2, edges, weights=occupation)[0]
expected = np.diff(gammainc(1.5, edges))  # integral of sqrt(x) exp(-x)
lattice_error = np.max(np.abs(counted / counted.sum()
                              / (expected / expected.sum()) - 1))
assert lattice_error < 0.02               # finite lattice spacing
del k2, occupation

# Wavelength spectrum with its Jacobian
E_peak = Eg + kT / 2
lam_peak = hc / E_peak
dlam_rule = width * kT * lam_peak**2 / hc
lam = np.linspace(hc / (Eg + 12 * kT), hc / Eg, 200001)
E_lam = hc / lam
I_lam = np.sqrt(np.maximum(E_lam - Eg, 0)) * np.exp(-(E_lam - Eg) / kT)
lp, la, lb = measure(lam, I_lam * hc / lam**2)
assert abs((lb - la) / dlam_rule - 1) < 0.04   # corrections of order kT/E

# Fermi filling
x = np.linspace(0, 20, 40001)

def fermi_level(n_cm3, mass):
    """Quasi-Fermi level above the band edge, in units of kT."""
    N = 2 * (mass * m0 * kT * q / (2 * np.pi * hbar**2))**1.5 * 1e-6
    def miss(eta):
        val = quad(lambda s: 2 * s * s * expit(eta - s * s), 0, 8)[0]
        return np.log(N * 2 / np.sqrt(np.pi) * val / n_cm3)
    return brentq(miss, -25, 25), N

def filled_line(n_cm3):
    eta_e, eta_h = fermi_level(n_cm3, me)[0], fermi_level(n_cm3, mh)[0]
    y = np.sqrt(x) * expit(eta_e - x * mu / me) * expit(eta_h - x * mu / mh)
    return measure(x, y)

dilute = filled_line(1e13)
assert abs(dilute[2] - dilute[1] - width) < 1e-3
fill1, fill10 = filled_line(density), filled_line(10 * density)
assert width < fill1[2] - fill1[1] < fill10[2] - fill10[1]
eta_e, Nc = fermi_level(density, me)

# Electron-hole attraction with Debye screening (exciton units)
eps = eps_r * const.epsilon_0
debye = np.sqrt(eps * kT * q / (q**2 * 2 * density * 1e6))
bohr = 4 * np.pi * eps * hbar**2 / (mu * m0 * q**2)
rydberg = hbar**2 / (2 * mu * m0 * bohr**2) / q
gap_shrink = q / (4 * np.pi * eps * debye)

def attraction(k, screening):
    """Pair density at contact relative to free particles; end values."""
    n = len(k)
    def rhs(r, s):
        pot = 2 / r * np.exp(-r / screening)
        return np.concatenate((s[n:], -(k**2 + pot) * s[:n]))
    r0 = 1e-6
    start = np.concatenate((np.full(n, r0), np.full(n, 1 - 2 * r0)))
    end = solve_ivp(rhs, (r0, 15 * screening), start, method="DOP853",
                    rtol=1e-8, atol=1e-10).y[:, -1]
    u, du = end[:n], end[n:]
    return 1 / ((k * u)**2 + du**2), u, du

# Weak screening must approach the known result for a pure Coulomb force
k_test = np.array([1.0, 2.0])
coulomb = 2 * np.pi / k_test / (1 - np.exp(-2 * np.pi / k_test))
assert np.allclose(attraction(k_test, 50.0)[0], coulomb, rtol=0.01)
# No bound pair at the chosen density: near-zero-energy wave has no node
_, u0, du0 = attraction(np.array([1e-3]), debye / bohr)
assert u0[0] > 0 and du0[0] > 0

k = np.linspace(0.005, np.sqrt(12 * kT / rydberg), 900)
pair_x = k**2 * rydberg / kT
enhance = attraction(k, debye / bohr)[0]
y_grid = np.linspace(-2, 8, 2001)

def broadened(factor, sigma):
    """Line for a Gaussian spread of gaps, sigma in units of kT."""
    g = np.exp(-(y_grid[:, None] - pair_x[None, :])**2 / (2 * sigma**2))
    return measure(y_grid, g @ (k**2 * factor) * np.exp(-y_grid))

sharp = broadened(np.ones_like(k), 0.02)
assert abs(sharp[2] - sharp[1] - width) < 0.03  # small residual spread
spread = broadened(np.ones_like(k), gap_spread / kT)
attract = broadened(enhance, gap_spread / kT)
assert attract[0] < spread[0]
assert attract[2] - attract[1] < spread[2] - spread[1]

# Reabsorption with absorption proportional to sqrt(E-Eg)
absorbed = measure(x, np.sqrt(x) * np.exp(-x - alpha_kT * path * np.sqrt(x)))
assert absorbed[2] - absorbed[1] < width

# Hot junction
kT_hot = kB_eV * T_hot
Eg_hot = Eg + gap_slope * (T_hot - T)
E_hot = Eg_hot + kT_hot / 2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def show_line(label, line):
    print(f"{label}: peak {line[0]*kT*1e3:.1f} meV above Eg, "
          f"FWHM {(line[2]-line[1])*kT*1e3:.1f} meV "
          f"= {line[2]-line[1]:.2f} kT")


print("Lower root iterates:", *[f"{v:.5f}" for v in low_steps[:6]])
print("Upper root iterates:", *[f"{v:.5f}" for v in high_steps[:9]])
show("Lower half-maximum x", x_low, digits=5)
show("Upper half-maximum x", x_high, digits=5)
show("FWHM / kT", width, digits=5)
show("Largest lattice-sum deviation", 100 * lattice_error, "%", 2)
print(f"Inputs: T {T:.0f} K, Eg {Eg:.2f} eV, me {me}, mh {mh} (m0)")
print(f"Inputs: permittivity {eps_r}, density {density:.1e} cm^-3")
show("kT", kT * 1e3, "meV", 2)
show("Peak offset kT/2", kT * 500, "meV", 2)
show("Peak energy", E_peak, "eV")
show("Lower half-maximum energy", Eg + x_low * kT, "eV")
show("Upper half-maximum energy", Eg + x_high * kT, "eV")
show("Lower half point above gap", x_low * kT * 1e3, "meV", 2)
show("FWHM in energy", width * kT * 1e3, "meV", 2)
show("Wavelength at energy peak", lam_peak, "nm", 1)
show("FWHM from wavelength rule", dlam_rule, "nm", 1)
show("Peak of per-wavelength spectrum", lp, "nm", 1)
show("FWHM of per-wavelength spectrum", lb - la, "nm", 1)
print(f"Conduction-band effective density: {Nc:.2e} cm^-3")
show("Electron Fermi level above band edge", eta_e, "kT", 2)
show_line("Fermi filling, working density", fill1)
show_line("Fermi filling, ten times density", fill10)
show("Gap spread (std dev)", gap_spread * 1e3, "meV", 1)
show_line("Gap spread alone", spread)
show("Debye length", debye * 1e9, "nm", 2)
show("Exciton Bohr radius", bohr * 1e9, "nm", 2)
show("Exciton Rydberg", rydberg * 1e3, "meV", 2)
show("Attraction factor at x=0.5", np.interp(0.5, pair_x, enhance), "", 2)
show("Attraction factor at upper half point",
     np.interp(x_high, pair_x, enhance), "", 2)
show_line("Attraction plus gap spread", attract)
show("Debye estimate of gap shrinkage", gap_shrink * 1e3, "meV", 1)
print(f"Absorption at Eg+kT: {alpha_kT:.0e} cm^-1, path {path*1e4:.1f} um")
show_line("Reabsorption alone", absorbed)
print(f"Hot junction: {T_hot:.0f} K, gap slope {gap_slope*1e3:.2f} meV/K")
show("Hot gap", Eg_hot, "eV")
show("Hot peak energy", E_hot, "eV")
show("Hot peak wavelength", hc / E_hot, "nm", 1)
show("Hot FWHM", width * kT_hot * 1e3, "meV", 2)
print("tests ok")
```

Running it gives:

```
Lower root iterates: 0.00000 0.04598 0.05041 0.05086 0.05091 0.05091
Upper root iterates: 2.00000 1.88629 1.85703 1.84921 1.84710 1.84653 1.84637 1.84633 1.84632
Lower half-maximum x: 0.05091
Upper half-maximum x: 1.84632
FWHM / kT: 1.79540
Largest lattice-sum deviation: 0.33 %
Inputs: T 300 K, Eg 1.42 eV, me 0.067, mh 0.5 (m0)
Inputs: permittivity 12.9, density 2.0e+17 cm^-3
kT: 25.85 meV
Peak offset kT/2: 12.93 meV
Peak energy: 1.4329 eV
Lower half-maximum energy: 1.4213 eV
Upper half-maximum energy: 1.4677 eV
Lower half point above gap: 1.32 meV
FWHM in energy: 46.41 meV
Wavelength at energy peak: 865.3 nm
FWHM from wavelength rule: 28.0 nm
Peak of per-wavelength spectrum: 865.0 nm
FWHM of per-wavelength spectrum: 28.6 nm
Conduction-band effective density: 4.35e+17 cm^-3
Electron Fermi level above band edge: -0.62 kT
Fermi filling, working density: peak 16.4 meV above Eg, FWHM 53.2 meV = 2.06 kT
Fermi filling, ten times density: peak 47.9 meV above Eg, FWHM 102.8 meV = 3.98 kT
Gap spread (std dev): 5.0 meV
Gap spread alone: peak 14.1 meV above Eg, FWHM 47.5 meV = 1.84 kT
Debye length: 6.79 nm
Exciton Bohr radius: 11.55 nm
Exciton Rydberg: 4.83 meV
Attraction factor at x=0.5: 3.53
Attraction factor at upper half point: 2.16
Attraction plus gap spread: peak 6.5 meV above Eg, FWHM 31.4 meV = 1.22 kT
Debye estimate of gap shrinkage: 16.4 meV
Absorption at Eg+kT: 1e+04 cm^-1, path 1.0 um
Reabsorption alone: peak 6.5 meV above Eg, FWHM 28.8 meV = 1.12 kT
Hot junction: 350 K, gap slope -0.45 meV/K
Hot gap: 1.3975 eV
Hot peak energy: 1.4126 eV
Hot peak wavelength: 877.7 nm
Hot FWHM: 54.15 meV
tests ok
```
